**Roth's g factor tested against the eight-band k·p model**

The program tests g = 2 − 2 E_P Δ / [3 Eg (Eg + Δ)], where Eg is the band gap, Δ the valence spin-orbit splitting and E_P the interband momentum energy. It asserts the commutator of the wave-vector components in a field and the sign of the free-electron Zeeman term. It compares the j = 3/2 and j = 1/2 contributions with second-order sums over numerical valence eigenvectors, for three field axes. It also diagonalizes the full eight-band matrix in a Landau-oscillator basis, extrapolates the spin splitting to zero field, and asserts that g returns to 2 when Δ = 0. The band-edge mass is tested against the numerical dispersion. With rough two-figure inputs the output gives g = −47.3 for InSb and −0.38 for GaAs, beside the comparison values −51 and −0.44. For GaAs, choosing E_P to match the rough known mass gives g = +0.17, so the closeness to −0.44 depends on the chosen E_P.

## Verification by program

```python
"""
Result under test: conduction-edge g factor of the eight-band k.p model,
    g = 2 - 2 E_P Delta / (3 Eg (Eg + Delta)),
for H_spin = (g/2) mu_B sigma.B and electron charge -e.
Eg: gap; Delta: valence spin-orbit splitting; E_P = 2 m0 P^2 / hbar^2,
with P the interband momentum parameter. Energies in eV, lengths in nm.
The formula is compared with second-order sums over numerical valence
eigenvectors and with diagonalization of the full model in a magnetic field.
Material inputs are rough two-figure values; remote bands are left out.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const

HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
MU_B = const.e * const.hbar / (2 * const.m_e) / const.e   # eV/T
E_HBAR = const.e / const.hbar * 1e-18                    # 1/(nm^2 T)

SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
EPS = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[i, j, k], EPS[i, k, j] = 1, -1
L_ORB = [-1j * EPS[axis] for axis in range(3)]


def roth(gap, delta, ep):
    return 2 - 2 * ep * delta / (3 * gap * (gap + delta))


def inverse_mass(gap, delta, ep):
    return 1 + ep / 3 * (2 / gap + 1 / (gap + delta))


def valence_block(gap, delta):
    """Valence orbitals X, Y, Z times spin; conduction edge at zero."""
    spin_orbit = sum(np.kron(L_ORB[a], SIGMA[a]) for a in range(3))
    return -(gap + delta / 3) * np.eye(6) + delta / 3 * spin_orbit


def kane_matrix(params, kvec, ksq, field):
    """Full model; kvec holds three envelope operators, ksq their square."""
    gap, delta, ep = params
    size = ksq.shape[0]
    edge = np.zeros((8, 8), complex)
    edge[2:, 2:] = valence_block(gap, delta)
    ham = np.kron(edge, np.eye(size))
    ham += HB2M * np.kron(np.eye(8), ksq)
    zeeman = MU_B * field * np.kron(np.eye(4), SIGMA[2])
    ham += np.kron(zeeman, np.eye(size))
    p_kane = np.sqrt(ep * HB2M)
    for a in range(3):
        link = np.zeros((4, 4), complex)
        link[0, a + 1], link[a + 1, 0] = 1j * p_kane, -1j * p_kane
        ham += np.kron(np.kron(link, np.eye(2)), kvec[a])
    return ham


def landau_operators(field, size):
    lower = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
    raising = lower.conj().T
    scale = np.sqrt(E_HBAR * field / 2)
    kx = scale * (lower + raising)
    ky = 1j * scale * (lower - raising)
    ksq = 2 * E_HBAR * field * np.diag(np.arange(size) + 0.5)
    return [kx, ky, np.zeros((size, size))], ksq


def g_landau(params, field, size=8):
    """Spin splitting of the lowest conduction Landau level over mu_B B."""
    kvec, ksq = landau_operators(field, size)
    energy, vec = np.linalg.eigh(kane_matrix(params, kvec, ksq, field))
    up = np.argmax(abs(vec[0])**2)
    down = np.argmax(abs(vec[size])**2)
    assert up != down
    assert min(abs(vec[0, up])**2, abs(vec[size, down])**2) > 0.8
    return (energy[up] - energy[down]) / (MU_B * field)


def g_zero_field(params, field=0.02):
    return 2 * g_landau(params, field / 2) - g_landau(params, field)


def mass_from_dispersion(params):
    kabs = 1e-3
    direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
    kvec = [np.array([[kabs * c]]) for c in direction]
    ham = kane_matrix(params, kvec, np.array([[kabs**2]]), 0.0)
    return HB2M * kabs**2 / np.linalg.eigvalsh(ham)[-1]


def second_order_g(params, axis):
    """Contributions of j=3/2 and j=1/2 from explicit valence eigenvectors."""
    gap, delta, ep = params
    energy, vec = np.linalg.eigh(valence_block(gap, delta))
    assert np.allclose(energy, [-gap - delta] * 2 + [-gap] * 4)
    first, second = (axis + 1) % 3, (axis + 2) % 3
    couple = [1j * np.sqrt(ep * HB2M) * vec[2 * a:2 * a + 2]
              for a in range(3)]
    parts = []
    for group in (slice(2, 6), slice(0, 2)):
        weight = np.diag(-1 / energy[group])
        forward = (couple[first][:, group] @ weight
                   @ couple[second][:, group].conj().T)
        backward = (couple[second][:, group] @ weight
                    @ couple[first][:, group].conj().T)
        spin_term = 0.5 * (forward - backward) * (-1j * E_HBAR)
        value = np.trace(spin_term @ SIGMA[axis]).real / MU_B
        assert np.allclose(spin_term, value / 2 * MU_B * SIGMA[axis],
                           atol=1e-12)
        parts.append(value)
    return parts


# Commutator of the kinetic wave vector k = -i grad + eA/hbar.
x, y, b = sp.symbols("x y b", real=True)    # b = e B / hbar
wave = sp.Function("f")(x, y)


def kx_op(f):
    return -sp.I * sp.diff(f, x) - b * y / 2 * f


def ky_op(f):
    return -sp.I * sp.diff(f, y) + b * x / 2 * f


commutator = sp.expand(kx_op(ky_op(wave)) - ky_op(kx_op(wave)))
assert sp.simplify(commutator + sp.I * b * wave) == 0

# Free electron: (sigma.k)^2 must contain the Zeeman term with g = +2.
ops, square = landau_operators(1.0, 8)
sigma_k = sum(np.kron(SIGMA[a], ops[a]) for a in range(3))
pauli = HB2M * (sigma_k @ sigma_k - np.kron(np.eye(2), square))
keep = [n for n in range(16) if n % 8 < 7]  # omit basis cut-off state
assert np.allclose(pauli[np.ix_(keep, keep)],
                   MU_B * np.kron(SIGMA[2], np.eye(7)), atol=1e-12)

# name: (Eg, Delta, E_P), half rounding units, posed g, rough mass / m0
MATERIALS = {
    "InSb": ((0.24, 0.81, 23.0), (0.005, 0.005, 0.5), -51.0, 0.014),
    "GaAs": ((1.5, 0.34, 29.0), (0.05, 0.005, 0.5), -0.44, 0.067),
}
print(f"hbar^2/(2 m0) = {HB2M:.6f} eV nm^2")
print(f"Bohr magneton = {MU_B:.6e} eV/T")
for name, (params, half, target, rough_mass) in MATERIALS.items():
    gap, delta, ep = params
    g_formula = roth(*params)
    part_32 = -2 * ep / (3 * gap)
    part_12 = 2 * ep / (3 * (gap + delta))
    for axis in range(3):
        assert np.allclose(second_order_g(params, axis),
                           [part_32, part_12], rtol=1e-7)
    g_numeric = g_zero_field(params)
    assert abs(g_numeric - g_formula) < 1e-3
    mass = mass_from_dispersion(params)
    assert abs(mass * inverse_mass(*params) - 1) < 1e-4
    g_from_mass = 2 - 2 * (1 / mass - 1) * delta / (3 * gap + 2 * delta)
    assert abs(g_from_mass - g_numeric) < 3e-3
    assert abs(g_zero_field((gap, 0.0, ep)) - 2) < 1e-5
    g_one_tesla = g_landau(params, 1.0)
    assert g_one_tesla > g_numeric

    corners = [roth(*(p + s * h for p, s, h in zip(params, signs, half)))
               for signs in product((-1, 1), repeat=3)]
    slope = (roth(gap, delta, ep + 1) - g_formula)
    ep_target = ep + (target - g_formula) / slope
    assert abs(roth(gap, delta, ep_target) - target) < 1e-10
    ep_mass = ((1 / rough_mass - 1)
               / (inverse_mass(gap, delta, 1.0) - 1))
    assert abs(mass_from_dispersion((gap, delta, ep_mass))
               / rough_mass - 1) < 1e-4

    print(f"--- {name} (rough inputs) ---")
    print(f"Eg = {gap:.2f} eV")
    print(f"Delta = {delta:.2f} eV")
    print(f"E_P = {ep:.1f} eV")
    print(f"P = {np.sqrt(ep * HB2M):.4f} eV nm")
    print(f"j=3/2 part of g = {part_32:.3f}")
    print(f"j=1/2 part of g = {part_12:.3f}")
    print(f"sum of valence parts = {part_32 + part_12:.3f}")
    print(f"g, Roth formula = {g_formula:.3f}")
    print(f"g, Landau levels, B->0 = {g_numeric:.3f}")
    print(f"g, Landau levels, 1 T = {g_one_tesla:.3f}")
    print(f"g range from rounding = {min(corners):.2f} to {max(corners):.2f}")
    print(f"g posed for comparison = {target:.2f}")
    print(f"formula minus posed g = {g_formula - target:.3f}")
    print(f"change of g per eV of E_P = {slope:.3f} 1/eV")
    print(f"E_P needed for posed g = {ep_target:.2f} eV")
    print(f"eight-band mass = {mass:.4f} m0")
    print(f"mass at that needed E_P = "
          f"{mass_from_dispersion((gap, delta, ep_target)):.4f} m0")
    print(f"rough known mass (input) = {rough_mass:.3f} m0")
    print(f"E_P from rough mass = {ep_mass:.2f} eV")
    print(f"g with that E_P = {roth(gap, delta, ep_mass):.3f}")

print("PASS")
```

Output:

```
hbar^2/(2 m0) = 0.038100 eV nm^2
Bohr magneton = 5.788382e-05 eV/T
--- InSb (rough inputs) ---
Eg = 0.24 eV
Delta = 0.81 eV
E_P = 23.0 eV
P = 0.9361 eV nm
j=3/2 part of g = -63.889
j=1/2 part of g = 14.603
sum of valence parts = -49.286
g, Roth formula = -47.286
g, Landau levels, B->0 = -47.286
g, Landau levels, 1 T = -45.589
g range from rounding = -49.75 to -44.94
g posed for comparison = -51.00
formula minus posed g = 3.714
change of g per eV of E_P = -2.143 1/eV
E_P needed for posed g = 24.73 eV
eight-band mass = 0.0139 m0
mass at that needed E_P = 0.0129 m0
rough known mass (input) = 0.014 m0
E_P from rough mass = 22.75 eV
g with that E_P = -46.758
--- GaAs (rough inputs) ---
Eg = 1.50 eV
Delta = 0.34 eV
E_P = 29.0 eV
P = 1.0511 eV nm
j=3/2 part of g = -12.889
j=1/2 part of g = 10.507
sum of valence parts = -2.382
g, Roth formula = -0.382
g, Landau levels, B->0 = -0.382
g, Landau levels, 1 T = -0.377
g range from rounding = -0.61 to -0.18
g posed for comparison = -0.44
formula minus posed g = 0.058
change of g per eV of E_P = -0.082 1/eV
E_P needed for posed g = 29.71 eV
eight-band mass = 0.0522 m0
mass at that needed E_P = 0.0511 m0
rough known mass (input) = 0.067 m0
E_P from rough mass = 22.26 eV
g with that E_P = 0.172
PASS
```
